# The critical nuclear charge of the Brown–Ravenhall operator and its spinless counterpart: a numerical check

```python
"""Critical coupling of the Brown-Ravenhall operator B and the spinless operator H.
Units hbar = c = m = 1.  Tests: free spinors, sigma.n Omega_k = -Omega_-k, the
partial-wave Coulomb kernel against position space, the constants I_l, the Schur
bound, the lower bounds against diagonalization, the solver against the exact
Dirac 1s level, and collapse above the critical coupling."""
import numpy as np
import mpmath as mp
from math import comb
from functools import lru_cache
from scipy.constants import alpha, physical_constants
from scipy.integrate import quad
from scipy.linalg import toeplitz, eigh, eigvalsh
from scipy.special import eval_legendre, spherical_jn

pi = np.pi
mc2 = physical_constants["electron mass energy equivalent in MeV"][0]*1e3  # keV
xg, wg = np.polynomial.legendre.leggauss(40)

def Q(l, s):
    """Q_l(cosh s): recurrence for s < 1, defining integral for s >= 1."""
    s = np.atleast_1d(np.asarray(s, float)); out = np.empty_like(s); m = s < 1
    z = np.cosh(s[m]); a = -np.log(np.tanh(s[m]/2)); b = z*a - 1
    for k in range(1, l):
        a, b = b, ((2*k+1)*z*b - k*a)/(k+1)
    out[m] = a if l == 0 else b
    out[~m] = 0.5*(1/(np.cosh(s[~m])[:, None] - xg)) @ (wg*eval_legendre(l, xg))
    return out

def qint(f, top):
    return quad(f, 0, 1, epsabs=1e-12)[0] + quad(f, 1, top, epsabs=1e-12, limit=200)[0]

@lru_cache(None)
def weights(l, h):
    """W_k = int Q_l(cosh s) hat((s - k h)/h) ds."""
    n = int(round(70/h)); x, w = np.polynomial.legendre.leggauss(14)
    u = (x+1)/2; w = w*h/2
    q = Q(l, (h*(np.arange(n)[:, None] + u)).ravel()).reshape(n, -1)
    A = q @ (w*(1-u)); Bm = q @ (w*u)
    v = (xg+1)/2; u0 = v**6; w0 = wg/2*6*v**5*h; q0 = Q(l, h*u0)  # log singularity
    A[0] = q0 @ (w0*(1-u0)); Bm[0] = q0 @ (w0*u0)
    return np.concatenate(([2*A[0]], A[1:] + Bm[:-1]))

def grid(s0, s1, h):
    p = np.exp(s0 + h*np.arange(int(round((s1-s0)/h)) + 1)); E = np.sqrt(p*p+1)
    return p, E, np.sqrt((E+1)/(2*E)), p/np.sqrt(2*E*(E+1))

def sandwich(l, h, g):
    return g[:, None]*toeplitz(weights(l, h)[:len(g)])*g[None, :]/pi

def coulomb(ch, h, g, fp, fm):
    """ch = (l,) spinless, (l, lbar) projected."""
    if len(ch) == 1:
        return sandwich(ch[0], h, g)
    return sandwich(ch[0], h, g*fp) + sandwich(ch[1], h, g*fm)

def lowest(gam, ch, s1, h):
    """Lowest eigenvalue, scaled form; Cholesky fails if operator + 1 is not > 0."""
    p, E, fp, fm = grid(-7, s1, h); D = E + 1; n = len(p)
    S = np.eye(n) - gam*coulomb(ch, h, np.sqrt(p/D), fp, fm)
    return 1/eigh(np.diag(1/D), S, eigvals_only=True, subset_by_index=[n-1, n-1])[0] - 1

def lowest_plain(gam, ch, s1, h=0.1):
    p, E, fp, fm = grid(-7, s1, h)
    return eigvalsh(np.diag(E) - gam*coulomb(ch, h, np.sqrt(p), fp, fm))[0]

def dirac(gam, h):
    p, E, fp, fm = grid(-7, 12, h); n = len(p); I = np.eye(n); g = np.sqrt(p)
    M = np.block([[I - gam*sandwich(0, h, g), -np.diag(p)],
                  [-np.diag(p), -I - gam*sandwich(1, h, g)]])
    return eigvalsh(M)[n]

def richardson(f):  # removes the h^2 and h^3 errors
    a, b, c = f(0.2), f(0.1), f(0.05)
    return (8*(4*c-b)/3 - (4*b-a)/3)/7

# 1. free spinor
sig = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
pv = np.array([0.7, -1.1, 0.4]); pa = np.linalg.norm(pv); Ea = np.sqrt(pa*pa+1)
sp = np.tensordot(pv, sig, 1); I2 = np.eye(2)
U = np.vstack([np.sqrt((Ea+1)/(2*Ea))*I2, np.sqrt((Ea-1)/(2*Ea))*sp/pa])
assert np.allclose(np.block([[I2, sp], [sp, -I2]]) @ U, Ea*U, atol=1e-13)
assert np.allclose(U.conj().T @ U, I2, atol=1e-13)

# 2. spinor harmonics
def Omega(k, mu, th, ph):
    l = k if k > 0 else -k-1
    Y = lambda m: complex(mp.spherharm(l, m, th, ph)) if abs(m) <= l else 0j
    return np.array([-np.sign(k)*np.sqrt((k+.5-mu)/(2*k+1))*Y(int(round(mu-.5))),
                     np.sqrt((k+.5+mu)/(2*k+1))*Y(int(round(mu+.5)))])
th, ph = 0.9, 2.2
sn = np.tensordot([np.sin(th)*np.cos(ph), np.sin(th)*np.sin(ph), np.cos(th)], sig, 1)
for k in (-1, 1, -2, 2):
    for mu in np.arange(-abs(k)+.5, abs(k)):
        assert np.allclose(sn @ Omega(k, mu, th, ph), -Omega(-k, mu, th, ph), atol=1e-12)

# 3. Q_l and I_l
for l in range(6):
    for s in (0.3, 0.9, 2.0):
        assert abs(Q(l, s)[0] - float(mp.re(mp.legenq(l, 0, mp.cosh(s), type=3)))) < 1e-11
assert abs(2*qint(lambda s: 1/(np.cosh(s)-np.cos(th)), 45) - 2*(pi-th)/np.sin(th)) < 1e-9
c = lambda k: comb(2*k, k)/4**k
cosint = lambda n: pi**2/2 if n == 0 else (1-(-1)**abs(n))/n**2
Il = []
for l in range(6):
    num = 2*qint(lambda s: Q(l, s)[0], 45)
    form = sum(c(k)*c(l-k)*cosint(l-2*k) for k in range(l+1))
    assert abs(num-form) < 1e-8
    Il.append(num); print(f"I_{l}: quadrature {num:.8f}  formula {form:.8f}")
assert max(Il[1:]) < 2 + 1e-8
gH, gB, cc = 2/pi, 2/(pi/2+2/pi), pi/4 - 1/pi
assert abs(pi/Il[0]-gH) < 1e-8 and abs(2*pi/(Il[0]+Il[1])-gB) < 1e-8
Ibar = (pi**2/2+2)/2
print(f"(I0+I1)/2 = {Ibar:.6f}, pi/2 = {pi/2:.6f}, 2/pi = {2/pi:.6f}")
print(f"1/alpha = {1/alpha:.6f}, mc^2 = {mc2:.3f} keV")
print(f"gamma_H = {gH:.6f}, Z_H = {gH/alpha:.3f}")
print(f"gamma_B = {gB:.6f}, Z_B = {gB/alpha:.3f}")
print(f"pi/4-1/pi = {cc:.6f}; floor at gamma_B = {-gB*cc:.6f} mc^2 = {-gB*cc*mc2:.2f} keV")
assert int(gH/alpha) == 87 and int(gB/alpha) == 124

# 4. unnormalized <1/r> of a projected state a = p exp(-p^2/2): position space vs kernel
x, w = np.polynomial.legendre.leggauss(400)
pq, wp, r, wr = 4.5*(x+1), 4.5*w, 20*(x+1), 20*w
Eq = np.sqrt(pq*pq+1); aq = pq*np.exp(-pq*pq/2); pr = np.outer(r, pq)
F = np.sqrt(2/pi)*(pr*spherical_jn(0, pr)) @ (wp*aq*np.sqrt((Eq+1)/(2*Eq)))
G = np.sqrt(2/pi)*(pr*spherical_jn(1, pr)) @ (wp*aq*pq/np.sqrt(2*Eq*(Eq+1)))
assert abs(wr @ (F*F+G*G) - np.sqrt(pi)/4) < 1e-8
pos = wr @ ((F*F+G*G)/r)
def mom(h):
    p, E, fp, fm = grid(-12, 3, h)
    return h*coulomb((0, 1), h, p*p*np.exp(-p*p/2), fp, fm).sum()
momv = richardson(mom)
assert abs(pos-momv) < 1e-5
print(f"unnormalized <1/r>, test state: position {pos:.7f}, kernel {momv:.7f} (mc/hbar)")

# 5. Schur bound and trial values T_l(L)
T = lambda l, L: 2*qint(lambda s: Q(l, s)[0]*(1-s/L), min(L, 45))
prev = 0
for L in (10, 20, 60):
    n = 10*L; M = toeplitz((weights(0, .1)[:n]+weights(1, .1)[:n])/2)
    top = eigvalsh(M)[-1]; tb = (T(0, L)+T(1, L))/2
    assert abs(M.sum()/n - tb) < 1e-8 and tb < top < Ibar and top > prev
    prev = top; print(f"L = {L}: trial (T0+T1)/2 = {tb:.5f}, top eigenvalue = {top:.5f}")
assert Ibar - prev < 0.01

# 6. thallium, Z = 81
pp = np.exp(np.linspace(-8, 25, 200001)); EE = np.sqrt(pp*pp+1)
def boundB(g):
    e = EE - g/gB*pp - g*cc*pp/EE; i = e.argmin(); return e[i], pp[i]
g = 81*alpha
eD = richardson(lambda h: dirac(g, h)); exD = np.sqrt(1-g*g)
assert abs(eD-exD) < 2e-5
eB = richardson(lambda h: lowest(g, (0, 1), 20, h))
eH = richardson(lambda h: lowest(g, (0,), 40, h))
eP = richardson(lambda h: lowest(g, (1, 0), 12, h))
eP3 = richardson(lambda h: lowest(g, (1, 2), 12, h))
bB, pB = boundB(g); bH = np.sqrt(1-(pi*g/2)**2)
assert abs((EE - pi*g/2*pp).min() - bH) < 1e-7
assert -g*cc < bB < eB < exD and bH < eH and eB < eP and eB < eP3
print(f"Z = 81: gamma = {g:.6f}, g/gH = {g/gH:.5f}, g/gB = {g/gB:.5f}")
for name, e in (("Dirac 1s exact", exD), ("Dirac 1s grid", eD), ("B kappa=-1", eB),
                ("B kappa=+1", eP), ("B kappa=-2", eP3), ("H l=0", eH),
                ("bound min e(p) for B", bB), ("floor for B", -g*cc), ("bound for H", bH)):
    print(f"  {name}: {e:.5f} mc^2, E - mc^2 = {(e-1)*mc2:.2f} keV")
print(f"  minimum of e(p) at p = {pB:.4f} mc")

# 7. near and above the thresholds; collapsed levels depend on the grid step, only their scaling with the cutoff is meaningful
g = 124*alpha; e30, e60 = lowest(g, (0, 1), 30, .1), lowest(g, (0, 1), 60, .1)
assert -g*cc < boundB(g)[0] < e60 < e30
print(f"Z = 124: gamma = {g:.6f}, floor {-g*cc:.4f}, min e(p) {boundB(g)[0]:.4f} mc^2")
print(f"  B lowest (h=0.1): {e30:.4f} (ln P=30), {e60:.4f} (ln P=60) mc^2")
g = 100*alpha; b1, b2 = lowest(g, (0, 1), 26, .1), lowest(g, (0, 1), 28, .1)
assert abs(b1-b2) < 1e-6 and b2 > boundB(g)[0]
print(f"Z = 100: gamma = {g:.6f}, B lowest (h=0.1) {b1:.5f}, {b2:.5f} mc^2 (ln P=26, 28)")
for Z, ch, name in ((100, (0,), "H"), (130, (0, 1), "B")):
    e1, e2 = lowest_plain(Z*alpha, ch, 26), lowest_plain(Z*alpha, ch, 28)
    assert e1 < -100 and abs(e2/e1/np.exp(2) - 1) < 1e-2
    print(f"Z = {Z}: {name} lowest {e1:.4e}, {e2:.4e} mc^2, ratio {e2/e1:.4f}")
print(f"e^2 = {np.exp(2):.4f}")

# 8. explicit collapsing trial states
R125 = 1 - 125*alpha*(T(0, 150)+T(1, 150))/(2*pi)
assert R125 < 0
print(f"Z = 125: gamma = {125*alpha:.6f}, L = 150, R0 = {R125:.6f}")
g = 130*alpha; L = 20; R0 = 1 - g*(T(0, L)+T(1, L))/(2*pi)
assert R0 < 0
print(f"Z = 130: gamma = {g:.6f}, L = 20, R0 = {R0:.6f}")
for lam in (1e2, 1e4, 1e6):
    p, E, fp, fm = grid(np.log(lam)+.05, np.log(lam)+L-.05, .1); n = len(p)
    R = ((E/p).sum() - g*coulomb((0, 1), .1, np.ones(n), fp, fm).sum())/n
    assert n == 200 and abs(R-R0) < 1/lam
    print(f"  lambda = {lam:.0e} mc: R = {R:.6f}, <B> = {R*L*lam/(1-np.exp(-L)):.4e} mc^2")
print("ALL CHECKS PASSED")
```

It prints:

```
I_0: quadrature 4.93480220  formula 4.93480220
I_1: quadrature 2.00000000  formula 2.00000000
I_2: quadrature 1.23370055  formula 1.23370055
I_3: quadrature 0.88888889  formula 0.88888889
I_4: quadrature 0.69395656  formula 0.69395656
I_5: quadrature 0.56888889  formula 0.56888889
(I0+I1)/2 = 3.467401, pi/2 = 1.570796, 2/pi = 0.636620
1/alpha = 137.035999, mc^2 = 510.999 keV
gamma_H = 0.636620, Z_H = 87.240
gamma_B = 0.906037, Z_B = 124.160
pi/4-1/pi = 0.467088; floor at gamma_B = -0.423199 mc^2 = -216.25 keV
unnormalized <1/r>, test state: position 0.4569020, kernel 0.4569023 (mc/hbar)
L = 10: trial (T0+T1)/2 = 3.21842, top eigenvalue = 3.32014
L = 20: trial (T0+T1)/2 = 3.34291, top eigenvalue = 3.42247
L = 60: trial (T0+T1)/2 = 3.42590, top eigenvalue = 3.46171
Z = 81: gamma = 0.591086, g/gH = 0.92848, g/gB = 0.65239
  Dirac 1s exact: 0.80661 mc^2, E - mc^2 = -98.82 keV
  Dirac 1s grid: 0.80661 mc^2, E - mc^2 = -98.82 keV
  B kappa=-1: 0.79786 mc^2, E - mc^2 = -103.30 keV
  B kappa=+1: 0.95000 mc^2, E - mc^2 = -25.55 keV
  B kappa=-2: 0.95527 mc^2, E - mc^2 = -22.86 keV
  H l=0: 0.70208 mc^2, E - mc^2 = -152.24 keV
  bound min e(p) for B: 0.56468 mc^2, E - mc^2 = -222.45 keV
  floor for B: -0.27609 mc^2, E - mc^2 = -652.08 keV
  bound for H: 0.37139 mc^2, E - mc^2 = -321.22 keV
  minimum of e(p) at p = 1.0918 mc
Z = 124: gamma = 0.904872, floor -0.4227, min e(p) -0.3714 mc^2
  B lowest (h=0.1): 0.1641 (ln P=30), 0.1575 (ln P=60) mc^2
Z = 100: gamma = 0.729735, B lowest (h=0.1) 0.65555, 0.65555 mc^2 (ln P=26, 28)
Z = 100: H lowest -1.4013e+08, -1.0354e+09 mc^2, ratio 7.3891
Z = 130: B lowest -1.4637e+06, -1.0816e+07 mc^2, ratio 7.3891
e^2 = 7.3891
Z = 125: gamma = 0.912169, L = 150, R0 = -0.001949
Z = 130: gamma = 0.948656, L = 20, R0 = -0.009446
  lambda = 1e+02 mc: R = -0.009605, <B> = -1.9209e+01 mc^2
  lambda = 1e+04 mc: R = -0.009447, <B> = -1.8895e+03 mc^2
  lambda = 1e+06 mc: R = -0.009446, <B> = -1.8892e+05 mc^2
ALL CHECKS PASSED
```
